Opposing-pressure balance and precursor leakage in a spatial-deposition gap, part 2

Precursor leaks through a thin gas gap between a fixed injector head at y = 0 and a substrate at y = h, which moves at speed U in the +x direction. The land runs from x = 0 (precursor side) to x = L (purge side). Velocities are relative to the head. The aim is to find the leakage when a pressure difference Δp = p(L) − p(0) opposes the drag. Any consistent units may be used.

For gas of viscosity μ and density ρ, zero net flow requires

Δp₀ = 6μUL/h². (A1)

With r = Δp/Δp₀ and η = y/h, the gas velocity u and its gap average ū are

u/U = η − 3rη(1 − η), ū = (U/2)(1 − r). (B1)

Gas still moves forward in a layer of thickness h/(3r) beside the substrate when r > 1/3.

The dilute precursor has concentration c and diffusivity D. In the steady state,

u ∂c/∂x = D(∂²c/∂x² + ∂²c/∂y²), (B2)

with ∂c/∂y = 0 at both walls. Angle brackets denote an average across the gap. The mean flux along x, which is the same at every x, is

J = ⟨uc⟩ − D d⟨c⟩/dx. (B3)

With c = C(x) + c̃(x, y), u = ū + ũ(y) and ⟨c̃⟩ = ⟨ũ⟩ = 0,

⟨uc⟩ = ūC + ⟨ũc̃⟩. (B4)

If C changes over a length Λ much greater than h, and Uh²/(DΛ) is small, the leading balance is

ũ dC/dx = D ∂²c̃/∂y². (B5)

The example is HfO2 deposition in nitrogen at T = 473 K and p = 760 Torr, with h = 100 µm, L = 5 mm, U = 0.5 m/s and μ = 2.5 × 10⁻⁵ Pa s. Then Δp₀ = 37.5 Pa = 0.281 Torr. Wall slip lowers this balance by about 0.7%; estimated end effects are 2 to 3%. The Reynolds number is Re = ρUh/μ.

**Effective diffusivity**

Define the Péclet number Pe = Uh/D and the scaled velocity variation φ = ũ/U. Write

c̃ = (Uh²/D)(dC/dx)g(η).

Since ∂²/∂y² = (1/h²)d²/dη², equation (B5) becomes

g″ = φ, (B6)

with g′ = 0 at η = 0 and η = 1, and ⟨g⟩ = 0. The extra flux in (B4) is

⟨ũc̃⟩ = (U²h²/D)(dC/dx)⟨φg⟩.

Replace φ by g″ and integrate by parts:

⟨φg⟩ = ∫₀¹ g″g dη = [g′g]₀¹ − ∫₀¹ (g′)² dη = −⟨(g′)²⟩.

The boundary term vanishes because g′ is zero at both walls. With κ = ⟨(g′)²⟩, the total flux is

J = ūC − D_eff dC/dx, (B7)

D_eff = D(1 + κPe²). (B8)

Since κ is an average of a square, shear adds to the diffusive leakage.

It remains to calculate κ. Subtracting ū/U = (1 − r)/2 from the velocity in (B1) gives

φ = (η − 1/2) + r(1/2 − 3η + 3η²).

Integration from the head, where g′ = 0, gives

g′ = (η² − η)/2 + r(η/2 − 3η²/2 + η³).

This also vanishes at η = 1, as required. Now put s = η − 1/2, which runs from −1/2 to 1/2. Since η(1 − η) = 1/4 − s², the two parts become

(η² − η)/2 = −(1/4 − s²)/2,

η/2 − 3η²/2 + η³ = η(η − 1/2)(η − 1) = −s(1/4 − s²).

The first is even in s and the second is odd, so their product integrates to zero. The squared even part gives

(1/4)∫(1/4 − s²)² ds
= (1/4)(1/16 − 1/24 + 1/80)
= (1/4)(1/30)
= 1/120.

The squared odd part gives

∫s²(1/4 − s²)² ds
= ∫(s²/16 − s⁴/2 + s⁶) ds
= 1/192 − 1/160 + 1/448
= 1/840.

All these integrals run from −1/2 to 1/2. Therefore

κ = 1/120 + r²/840. (B9)

At r = 0 the coefficient is 1/120, the value for plain wall-driven flow. At balance it is 8/840 = 1/105. Direct numerical solutions of (B6) at r = 0, 1, 1.05 and 2 agreed with (B9) to within 0.1% of the coefficient.

**Leakage through a finite land**

Let the mean concentration be c₀ at x = 0 and zero at x = L. The second condition represents a purge stream that removes precursor rapidly. The quantity J/c₀ has the dimensions of velocity and is called the leakage velocity here.

For nonzero ū, the solution of (B7) with constant J is

C = J/ū + B exp(ūx/D_eff).

The condition C(L) = 0 gives

B = −(J/ū) exp(−ūL/D_eff).

Setting C(0) = c₀ then gives

c₀ = (J/ū)[1 − exp(−ūL/D_eff)],

and hence

J/c₀ = ū/[1 − exp(−ūL/D_eff)]. (B10)

Three limits show what this means. When ū is positive and ūL is much greater than D_eff, the exponential is negligible and the leakage velocity is ū: the gas carries the precursor through. As ū tends to zero, the denominator tends to ūL/D_eff, giving

J/c₀ = D_eff/L at r = 1. (B11)

When ū is negative, write w = −ū. Multiplying the numerator and denominator of (B10) by −1 gives

J/c₀ = w/[exp(wL/D_eff) − 1]. (B12)

For a given reverse velocity w, the leakage falls nearly exponentially with land length once wL is several times D_eff. Keeping w fixed as the land is lengthened requires Δp to grow in proportion to L. Precursor must diffuse against the mean purge flow, and its concentration decays over the length D_eff/w.

A forward layer of thickness h/(3r) still exists in this regime. It does not carry precursor unhindered across the land, because molecules diffuse out of it into the return stream. With insulated walls, the slowest cross-gap variation is cos(πη), which decays in the time h²/(π²D). The description by D_eff requires this time to be short compared with the time needed to move through one concentration length at speed U. If diffusion across the gap is too slow, (B8) and (B12) fail.

**Leakage in the example**

The flow inputs are those of Part A: h = 100 µm, L = 5 mm and U = 0.5 m/s. The diffusivity of the heavy hafnium precursor in nitrogen is taken as 0.1 cm²/s, a rough typical value at the stated temperature and pressure. Thus

Pe = (0.5)(10⁻⁴)/(10⁻⁵) = 5.

At r = 0 the mean gas velocity is 250 mm/s. Equations (B8) and (B9) give D_eff = 0.1(1 + 25/120) = 0.121 cm²/s. The exponent ūL/D_eff in (B10) is then about 103, so the leakage velocity is also 250 mm/s. The corresponding decay length D_eff/ū is about 0.05 mm, shorter than the gap, so D_eff does not describe the thin layer at the purge end where the concentration falls to zero. The leakage velocity does not depend on that layer: upstream of it the concentration is uniform at c₀, and the flux is ūc₀.

At balance,

D_eff = 0.1(1 + 25/105) = 0.124 cm²/s,

J/c₀ = (1.238 × 10⁻⁵)/(5 × 10⁻³) = 2.48 × 10⁻³ m/s.

The leakage velocity is 2.48 mm/s, about 1% of its value without opposing pressure. Balancing the gas flow therefore reduces the leakage about a hundredfold in this example, but does not stop it.

Now raise the applied pressure by 5%, to 0.295 Torr, with the other inputs fixed. The mean velocity is

ū = 250(1 − 1.05) = −12.5 mm/s.

The effective diffusivity changes little, to 0.1241 cm²/s. The decay length is D_eff/w = 0.993 mm, so the land contains 5/0.993 = 5.04 decay lengths. Equation (B12) gives

J/c₀ = 12.5/[exp(5.04) − 1] = 0.082 mm/s.

This is 3.3% of the leakage at balance. These values hold for the true ratio r, and they are sensitive to small corrections in the balancing pressure. At the same two applied pressures, the 0.7% slip correction alone changes 2.48 and 0.082 mm/s to about 1.7 and 0.045 mm/s, and a true balance 2% above (A1) changes them to about 5.7 and 0.40 mm/s. A diffusivity of 0.123 cm²/s in place of 0.1 cm²/s doubles the second value, to about 0.16 mm/s.

For a decay length of 0.993 mm, the factor Uh²/(DΛ) is 0.50, which is not small. Using the cross-gap decay time h²/(π²D) in place of h²/D lowers the estimate to 0.05, but the reduction to one dimension still deserves a direct test. Equation (B2) was therefore solved in two dimensions on a grid of 500 cells along the gap and 32 across it. The velocity came from (B1), the walls were inert, and the concentration was fixed at c₀ over one end and zero over the other. The leakage velocities were 2.47 mm/s at balance and 0.0816 mm/s at 5% excess pressure. The one-dimensional formulas exceed these values by 0.2 to 0.3%. The comparison tests the treatment of transport inside the gap. It does not test the end conditions themselves, which depend on the flow in the slots.

**Dependence on the precursor**

At balance, (B8) can be written

D_eff = D + U²h²/(105D).

A smaller molecular diffusivity lowers the first term but raises the second, because the two streams exchange precursor more slowly. Differentiation with respect to D gives

1 − U²h²/(105D²) = 0,

so the minimum lies at D = Uh/√105. For the example this is 0.049 cm²/s. At the minimum the two terms are equal and D_eff = 2Uh/√105, or 0.098 cm²/s. The corresponding leakage velocity from (B11) is about 1.95 mm/s; the minimum for the two-dimensional equation (B2) is about 1% lower, 1.93 mm/s. Within this model, with U, h and L fixed at the example's values and r = 1, a change of precursor diffusivity cannot bring the leakage below that level. An excess pressure can. So can a longer land, provided that Δp is raised in proportion to L to keep r = 1; at a fixed Δp, a longer land lowers r and lets the drag carry precursor forward.

**Setting the pressure with a gap tolerance**

The benefit of a 5% excess is easily lost. Suppose that the pressure is set to 1.05Δp₀ for a gap of 100 µm but the true gap is 90 µm. The actual ratio is

r = 1.05 × 0.81 = 0.85,

and the mean velocity is 250(1 − 0.85), or about 37 mm/s forward. Precursor is again carried through by the mean flow.

A pressure chosen for the least favourable condition must use the smallest gap, together with the highest speed and viscosity expected:

Δp = r_t × 6μ_max U_max L/h_min². (B13)

Here r_t is the pressure ratio required in that condition; it is greater than one when a reverse purge flow is wanted. The rule assumes a uniform gap in each condition, the no-slip balance, negligible end effects and known pressures at the two ends of the land. The end correction, 2 to 3% by the estimates of Part A and upward for simple square steps, could use up about half of a 5% margin. A supply gauge does not give those pressures directly if there is a pressure drop between the gauge and the land.

For a 90 µm gap and otherwise unchanged inputs, the balancing pressure is 0.281/0.81 = 0.347 Torr. A 5% margin raises the setting to about 0.365 Torr. If the gap is instead 110 µm at that setting, the ratio is

r = 1.05 × 1.21/0.81 = 1.57,

and the mean velocity is 250(1 − 1.57), or about −142 mm/s. The wide gap is well protected against leakage, but it sends a considerable purge flow into the precursor zone. Tight control of the gap reduces both the required pressure and this unwanted dilution.

Temperature has a smaller effect in the example. If viscosity varies roughly as T^0.7, a rise of 10 K increases the balancing pressure by about 1.5% at fixed gap and speed. That is nevertheless nearly a third of a 5% margin.

**Relation to a real reactor**

The chosen gap, land length and speed are in the rough range of atmospheric-pressure spatial deposition, and the diffusivity is meant for a heavy hafnium precursor used to grow HfO2. A light co-reactant such as water diffuses faster, so its leakage must be calculated with its own D. For D ≈ 0.58 cm²/s, a rough value for water in nitrogen at these conditions, a 5% excess lowers the leakage velocity only from about 11.7 to 6.5 mm/s. Of the errors estimated here, a 10% error in the gap height has the largest effect on the balance. With the pressure set to balance a 100 µm gap, an error of −10% leaves a forward mean velocity of 47.5 mm/s, and an error of +10% gives a reverse velocity of 52.5 mm/s. The first is about nineteen times the leakage velocity calculated for perfect balance.

Real surfaces also take up and may later release precursor. Material adsorbed on the substrate travels with it whatever the gas pressure, and release beyond the land adds a source that J does not contain. Leakage through the side edges is also absent. The calculated leakage is therefore the gas-phase contribution of an ideal wide land, not a prediction of the total precursor reaching the next zone. The numerical output below gives the inputs and calculated values for this example.

Computed values

```
INPUTS (rough typical values, HfO2 process in nitrogen)
Temperature: 473 K
Gas pressure: 760 Torr
Gap height: 100 um
Land length: 5.0 mm
Substrate speed: 0.50 m/s
Viscosity: 2.50e-05 Pa s
Precursor diffusivity: 0.100 cm2/s
Nitrogen molar mass: 28 g/mol
BALANCE AND COUNTERFLOW
Balancing pressure: 0.2813 Torr = 37.50 Pa
Mean speed without opposing pressure: 0.250 m/s
Reversal height above head: 66.67 um
Strongest return speed: 0.1667 m/s
Height of strongest return: 33.33 um
Forward flow / original drag flow: 0.2963 (no unit)
PRECURSOR LEAKAGE (inert walls)
Peclet number U h/D: 5.00 (no unit)
Effective diffusivity at balance: 0.1238 cm2/s
Leakage velocity at balance, formula: 2.4762 mm/s
Leakage velocity at balance, 2D: 2.4697 mm/s
Balance leakage / original mean speed: 0.00990 (no unit)
Excess-pressure ratio r: 1.05 (no unit)
Applied pressure at this ratio: 0.2953 Torr
Mean speed at this ratio: -12.50 mm/s
Effective diffusivity at this ratio: 0.1241 cm2/s
Concentration decay length: 0.993 mm
Leakage velocity with excess, formula: 0.08180 mm/s
Leakage velocity with excess, 2D: 0.08159 mm/s
Excess leakage / balance leakage: 0.0330 (no unit)
NEGLECTED EFFECTS AND TOLERANCES
Mean free path: 115.9 nm
Slip lowers balancing pressure by: 0.691 %
End-effect scale h/L: 2.00 %
Reynolds number: 1.443 (no unit)
Reduced Reynolds number Re h/L: 0.0289 (no unit)
End inertia scale rho U^2/dp0: 0.481 %
Balancing pressure / gas pressure: 0.0370 %
Pressure change for +10 K (mu ~ T^0.7): 1.48 %
Taper 90 to 110 um raises balance by: 1.01 %
Pressure ratio r if gap is 10% narrow: 0.810 (no unit)
Mean speed if gap is 10% narrow: 47.50 mm/s
Pressure needed for 10% narrow gap: 0.3473 Torr
Pressure ratio r if gap is 10% wide: 1.210 (no unit)
Mean speed if gap is 10% wide: -52.50 mm/s
```
